\section*{Zone-centre vibrations of 4H silicon carbide: symmetry count and polar-mode energies}

\section{Problem}

The polytype 4H-SiC has space group $P6_3mc$ and eight atoms in its primitive cell, hence $3\times 8=24$ vibrations at wavevector zero. With the bilayers stacked as A\,B\,A\,C, each species occupies two pairs of sites,
\begin{align}
&(0,0,z),\quad (0,0,z+\tfrac12), \\
&(\tfrac13,\tfrac23,z'),\quad (\tfrac23,\tfrac13,z'+\tfrac12),
\end{align}
in units of the lattice vectors $\mathbf a_1,\mathbf a_2$ (at $120^\circ$, length $a$) and $\mathbf c$. Symmetry leaves the heights $z,z'$ free.

(a) Decompose the 24 vibrations under the factor group $C_{6v}$ and find the content of the optical modes.

(b) Describe the motion in each representation and state which modes couple to infrared light or scatter light in first-order Raman processes.

(c) Take ideal tetrahedra with $a=3.08$ \AA{} and cell volume $V=82.64$ \AA$^3$. Each Si--C bond has stiffness $L=11$ eV/\AA$^2$ along it and $T=2$ eV/\AA$^2$ across it. Si and C atoms that face each other along $c$ across the gap $5c/16=3.14$ \AA{} are coupled by 0.5 and 0.2 eV/\AA$^2$, along and across. The masses are 28.09 and 12.01 u. Find the energy of the vibration in which the Si atoms move against the C atoms, first without and then with its macroscopic electric field. For the field use an effective charge $Z=2.7$ and a high-frequency dielectric constant $\varepsilon_\infty=6.6$, both rough values for SiC.

The crystal is perfect and the vibrations are harmonic. The count in (a) excludes the macroscopic field, which depends on the direction from which the wavevector approaches zero. In the algebra $\hbar=e=m_e=4\pi\varepsilon_0=1$.

\section{First estimate by scaling}

\subsection{The count}

The group has 12 elements. If every operation except the identity moved every atom to another site, all characters but that of the identity would vanish. A representation of dimension $d_i$ would then occur
\begin{equation}
n_i^{\rm est}=\frac{24\,d_i}{12}=2d_i
\end{equation}
times. This gives $2A_1+2A_2+2B_1+2B_2+4E_1+4E_2$, or 16 levels. A uniform translation along $c$ is $A_1$, and the two in the basal plane form $E_1$. Removing them leaves
\begin{equation}
A_1+2A_2+2B_1+2B_2+3E_1+4E_2 ,
\end{equation}
which has 14 levels and $7+14=21$ modes. The estimate ignores the fact that the atoms lie on symmetry elements.

\subsection{The energy}

Let all Si atoms move by $\mathbf u_{\rm Si}$ and all C atoms by $\mathbf u_{\rm C}$, and keep the nearest-neighbour bonds alone. A bond with unit vector $\hat{\mathbf r}$ has stiffness tensor $T\,\mathbf 1+(L-T)\hat{\mathbf r}\hat{\mathbf r}$. For four tetrahedral bonds $\sum\hat{\mathbf r}\hat{\mathbf r}$ is isotropic with trace 4, so it equals $\tfrac43\mathbf 1$. The stiffness per formula unit is
\begin{equation}
K_0=4T+\tfrac43(L-T)=\tfrac43(L+2T)=\tfrac43\times15=20\ \text{eV/\AA}^2 .
\end{equation}
With $\mathbf u=\mathbf u_{\rm Si}-\mathbf u_{\rm C}$, the equations $m_{\rm Si}\ddot{\mathbf u}_{\rm Si}=-K_0\mathbf u$ and $m_{\rm C}\ddot{\mathbf u}_{\rm C}=K_0\mathbf u$ give $\mu\ddot{\mathbf u}=-K_0\mathbf u$, where
\begin{equation}
\mu=\frac{28.09\times12.01}{28.09+12.01}=8.413\ \text{u}.
\end{equation}
Restoring units through $\hbar^2/(1\,\text{u})=4.180\times10^{-3}$ eV\,\AA$^2$,
\begin{equation}
\hbar\omega_0=\sqrt{\frac{20\times4.180\times10^{-3}}{8.413}}\ \text{eV}=0.0997\ \text{eV}.
\end{equation}

\section{Exact solution of the count}

\subsection{Which atoms stay in place}

Every element of the factor group is a rotation by $n\times60^\circ$ about the axis through the origin, possibly preceded by the reflection $x\to-x$, with $\mathbf a_1$ along $x$. For odd $n$ the operation also carries a shift $c/2$. The even-$n$ reflections are true mirrors, called $\sigma_v$ here; the odd-$n$ ones are glides, called $\sigma_d$.

At wavevector zero, atoms that differ by a lattice vector move alike. An atom therefore counts as unmoved if it lands on a lattice translate of itself. On the in-plane coordinates $(p,q)$ the generators act as
\begin{align}
60^\circ:&\quad (p,q)\to(p-q,\,p),\\
x\to-x:&\quad (p,q)\to(q-p,\,q).
\end{align}
The first follows from $\mathbf a_1\to\mathbf a_1+\mathbf a_2$, $\mathbf a_2\to-\mathbf a_1$; the second from $\mathbf a_1\to-\mathbf a_1$, $\mathbf a_2\to\mathbf a_1+\mathbf a_2$. The $60^\circ$ rotation takes $(\tfrac13,\tfrac23)$ to $(-\tfrac13,\tfrac13)$, equivalent to $(\tfrac23,\tfrac13)$, and the shift supplies the matching height. The reflection leaves $(\tfrac13,\tfrac23)$ where it is. Sites on the axis keep their in-plane position and change height by $c/2$ when $n$ is odd. Hence even operations leave all eight atoms unmoved, and odd operations exchange the two atoms of every pair.

\subsection{Characters and reduction}

The matrix of an operation $g$ on the 24 displacements has a $3\times3$ block $R(g)$ for each atom, placed on the diagonal if that atom is unmoved. Its trace is therefore
\begin{equation}
\chi(g)=N(g)\,\mathrm{tr}\,R(g),
\end{equation}
with $N$ the number of unmoved atoms. A rotation by $\theta$ has trace $1+2\cos\theta$, a reflection has trace 1. The characters of $C_{6v}$ and those of the vibrations are
\begin{equation}
\begin{array}{c|rrrrrr}
 & E & 2C_6 & 2C_3 & C_2 & 3\sigma_v & 3\sigma_d\\ \hline
A_1&1&1&1&1&1&1\\
A_2&1&1&1&1&-1&-1\\
B_1&1&-1&1&-1&1&-1\\
B_2&1&-1&1&-1&-1&1\\
E_1&2&1&-1&-2&0&0\\
E_2&2&-1&-1&2&0&0\\ \hline
N&8&0&8&0&8&0\\
\mathrm{tr}\,R&3&2&0&-1&1&1\\
\chi&24&0&0&0&8&0
\end{array}
\end{equation}
Interchanging the names $\sigma_v$ and $\sigma_d$ would interchange the labels $B_1$ and $B_2$, with no change in the motion.

Write $\chi=\sum_jn_j\chi_j$. The rows of the table are orthogonal, $\frac1{12}\sum_g\chi_i(g)\chi_j(g)=\delta_{ij}$, where the sum counts each class with its size. Multiplying by $\chi_i$ and summing gives
\begin{equation}
n_i=\frac1{12}\sum_g\chi_i(g)\chi(g)
=\frac{24\,d_i+3\times8\,\chi_i(\sigma_v)}{12}
=2d_i+2\chi_i(\sigma_v).
\label{count}
\end{equation}
For $A_1$ and $B_1$ this is $2+2=4$; for $A_2$ and $B_2$ it is $2-2=0$; for $E_1$ and $E_2$ it is $4+0=4$. Thus
\begin{equation}
\Gamma_{\rm total}=4A_1+4B_1+4E_1+4E_2,
\end{equation}
with dimension $4+4+8+8=24$. A uniform translation transforms with character $\mathrm{tr}\,R$, which is the sum of the $A_1$ and $E_1$ rows. Subtracting this acoustic part leaves
\begin{equation}
\Gamma_{\rm optical}=3A_1+4B_1+3E_1+4E_2 .
\end{equation}
There are $3+4+6+8=21$ optical modes in $3+4+3+4=14$ levels, unless levels of different symmetry, or repeated levels of one symmetry, happen to coincide.

\subsection{The motion in each representation}

Let $\mathbf u_1,\mathbf u_2$ be the displacements of the two atoms of a pair, and form $\mathbf s=\mathbf u_1+\mathbf u_2$ and $\mathbf d=\mathbf u_1-\mathbf u_2$. Even operations keep the atoms in place and odd ones exchange them, so
\begin{equation}
\mathbf s\to R\,\mathbf s,\qquad \mathbf d\to(-1)^nR\,\mathbf d .
\end{equation}
The sum transforms as a vector, $A_1+E_1$. The sign $(-1)^n$ has characters $1,-1,1,-1,1,-1$, which is the row $B_1$. Multiplying rows gives $B_1\times A_1=B_1$ and $B_1\times E_1=E_2$, so the difference transforms as $B_1+E_2$. Each pair contributes $A_1+B_1+E_1+E_2$, and the four pairs reproduce the total.

This fixes the motion. In $A_1$ and $B_1$ the atoms move along $c$; in $E_1$ and $E_2$ they move in the basal plane. The two atoms of a pair move together in $A_1$ and $E_1$ and oppositely in $B_1$ and $E_2$. Forces may mix the four pairs within one representation but cannot change these rules.

The argument covers any polytype of this space group whose atoms all sit on such pairs. With $p$ pairs the optical content is $(p-1)(A_1+E_1)+p(B_1+E_2)$. For 2H, with four atoms, $p=2$ and the optical modes are $A_1+2B_1+E_1+2E_2$.

\subsection{Coupling to light}

Infrared absorption in the dipole approximation needs a mode that transforms like a vector component: $A_1$ or $E_1$. First-order Raman scattering, with a symmetric polarizability, needs a mode that occurs in the symmetric second-rank tensor. If $R$ has eigenvalues $r_i$, the tensor has eigenvalues $r_ir_j$ with $i\le j$, whose sum is
\begin{equation}
\chi_{\rm R}=\tfrac12\left[(\mathrm{tr}\,R)^2+\mathrm{tr}\,R^2\right]=6,\,2,\,0,\,2,\,2,\,2
\end{equation}
in the class order of the table. The reduction gives $2A_1+E_1+E_2$. For $B_1$, for example, the sum is $6-4+0-2+6-6=0$. Within these approximations $A_1$ and $E_1$ are active in both processes, $E_2$ in Raman scattering alone, and $B_1$ in neither.

\section{Solution of the spring model}

The force constants $\Phi_{ij}$ define the matrix $D_{ij}=\Phi_{ij}/\sqrt{m_im_j}$, whose eigenvalues are $\omega^2$. Diagonalizing it and labelling each eigenspace by its own characters gives these optical energies in eV:
\begin{align}
A_1:&\quad 0.0543,\ 0.0843,\ 0.1003\\
B_1:&\quad 0.0342,\ 0.0366,\ 0.0936,\ 0.0940\\
E_1:&\quad 0.0293,\ 0.0955,\ 0.0999\\
E_2:&\quad 0.0198,\ 0.0209,\ 0.0977,\ 0.0980
\end{align}
The labels come from the eigenvectors. Their totals must agree with the count, because the characters of all eigenspaces add up to $\chi$; the diagonalization shows in addition that the optical modes form 14 distinct levels, each with a single representation. The full list is in the numerical output.

The $B_1$ and $E_2$ levels form close pairs. Without the facing couplings, motions that are uniform within each atomic plane see a chain of planes with period $c/4$: the three slanted bonds between planes sum to the same axially symmetric tensor for either stacking sense. Let $S$ be the shift by $c/4$, which then commutes with $D$. For $B_1$ and $E_2$ patterns a shift by $c/2$ reverses the motion, so $S^2=-1$. If $v$ is a real eigenvector, so is $Sv$, with the same eigenvalue. Since $S$ preserves scalar products, $v\cdot Sv=Sv\cdot S^2v=-Sv\cdot v$, so $v\cdot Sv=0$ and the two are independent. For $E_2$ take $v$ with all motion along $x$, which the axial symmetry of the tensors allows. Then $Sv$ is also along $x$ and differs from the partner along $y$ that the doublet already contains. Every $B_1$ and $E_2$ level is thus doubled. The facing couplings occur at every second bilayer, break the $c/4$ period and split the pairs, here by 0.0003 to 0.0024 eV.

The highest $A_1$ and $E_1$ levels carry more than 99\% of the dipole strength of their representations. They are the Si-against-C vibrations, at 0.1003 eV (809 cm$^{-1}$) along $c$ and 0.0999 eV (806 cm$^{-1}$) in the plane.

\subsection{The macroscopic field}

Let the wavevector be small but much larger than that of light of the same frequency, so that retardation is negligible. For motion along the wavevector the displacement field vanishes. With $N=4$ formula units per cell the ionic polarization is $P=NZu/V$. The electrons add $(\varepsilon_\infty-1)E/4\pi$, so $E+4\pi P+(\varepsilon_\infty-1)E=0$ and $E=-4\pi P/\varepsilon_\infty$. The force $ZE$ on Si and its opposite on C change the equation of relative motion to
\begin{equation}
\mu\omega^2=K+\Delta K,\qquad \Delta K=\frac{4\pi NZ^2}{\varepsilon_\infty V}.
\end{equation}
With $e^2/4\pi\varepsilon_0=14.40$ eV\,\AA,
\begin{equation}
\Delta K=\frac{4\pi\times14.40\times4\times2.7^2}{6.6\times82.64}=9.67\ \text{eV/\AA}^2 .
\end{equation}
The estimate $K=K_0$ now gives $\sqrt{29.67\times4.180\times10^{-3}/8.413}=0.1214$ eV. Adding the field term to the full matrix gives 0.1219 eV for a wavevector along $c$ and 0.1216 eV for one in the plane.

For a wavevector along $c$ the field couples to the $A_1$ modes alone, because the others have no dipole along $c$. For a wavevector along $x$ the symmetry is lower. Each $E_1$ doublet can be split into parts odd and even under $x\to-x$; the field raises the odd one and leaves the even one. The three $E_1$ doublets are then split, and the 14-level count no longer applies. The top doublet splits by 0.022 eV; the two lower ones carry almost no dipole in this model and split by only 1 to 3 $\mu$eV.

\section{Comparison}

The scaling count gives the correct number of levels, 14, and the correct doublets, $3E_1+4E_2$, but the wrong singlets. Equation~(\ref{count}) shows why. The correction to $2d_i$ is $2\chi_i(\sigma_v)$, which comes from the atoms lying on the true mirrors. It vanishes for the doublets, adds two each to $A_1$ and $B_1$, and removes all $A_2$ and $B_2$. The sum of the corrections is zero, so counting levels alone would not reveal the error.

The energy estimate of 0.0997 eV lies 0.64\% below the $A_1$ result and 0.25\% below the $E_1$ result. The missing part is the facing coupling. Two such pairs per cell, shared among four formula units, add $2\times0.5/4=0.25$ eV/\AA$^2$ along $c$ and $2\times0.2/4=0.10$ eV/\AA$^2$ in the plane. With $K=20.25$ and $20.10$ eV/\AA$^2$ the energies become 0.1003 and 0.0999 eV, in agreement with the diagonalization to the digits shown. The order of $A_1$ above $E_1$ thus reflects the chosen stiffnesses and is no prediction for the real crystal.

\subsection{Bearing on real 4H-SiC}

The cell dimensions are near those of the real crystal, and the polar energies of about 0.10 and 0.12 eV have the rough size found in SiC. The spring constants are round numbers, and the transverse bond stiffness is not invariant under rigid rotation, so the other levels are illustrative. Of the omissions sized here, the field is the largest for the Si-against-C modes: 0.022 eV, or 22\% of the field-free energy. A coupling of 0.5 eV/\AA$^2$ along the line between second neighbours of the same species shifts some level by up to 0.008 eV, with the representations unchanged. It does not stretch when each species moves rigidly, so it moves the top $A_1$ and $E_1$ levels by 0.00002 eV or less; the largest shift falls on the weakly polar $A_1$ level at 0.084 eV.

At an operating temperature of 450 K, thermal expansion lowers the top $A_1$ energy from its 300 K value by the fraction $\gamma\beta\Delta T=1.2\times1.2\times10^{-5}\times150=0.0022$, or 0.0002 eV. Here $\gamma=-d\ln\omega/d\ln V$ and the volume expansion coefficient $\beta$ are rough values; the direct anharmonic shift is not included. In a drift layer with $10^{16}$ electrons per cm$^3$ and a rough mass of $0.4\,m_e$, the undamped plasmon energy is 0.0023 eV if only $\varepsilon_\infty$ screens it. At so low an energy the ions follow the field as well; the model's static dielectric constant, $6.6\times(0.1219/0.1003)^2\approx9.75$, lowers the value to about 0.0019 eV. Either value is far below the polar mode at 0.12 eV. Carrier scattering, left out here, can broaden the plasmon by more than its own energy.

The count itself rests on symmetry. Strain along $c$ preserves it. Uniaxial strain in the basal plane removes the threefold axis and allows the doublets to split; stacking faults and isotopic disorder break the lattice periodicity, so the selection rules then hold approximately at best.

\section*{Calculated quantities}
\begin{verbatim}
lattice constants a, c: 3.08, 10.059 angstrom; bond 1.886 angstrom
cell volume: 82.64 angstrom^3
masses Si, C: 28.09, 12.01 u
E: size 1, unmoved 8, tr R 3, character 24
C6: size 2, unmoved 0, tr R 2, character 0
C3: size 2, unmoved 8, tr R 0, character 0
C2: size 1, unmoved 0, tr R -1, character 0
sigma_v: size 3, unmoved 8, tr R 1, character 8
sigma_d: size 3, unmoved 0, tr R 1, character 0
all modes: {'A1': 4, 'B1': 4, 'E1': 4, 'E2': 4}
acoustic modes: {'A1': 1, 'E1': 1}
optical modes: {'A1': 3, 'B1': 4, 'E1': 3, 'E2': 4}
one two-atom orbit: {'A1': 1, 'B1': 1, 'E1': 1, 'E2': 1}
symmetric polarizability: {'A1': 2, 'E1': 1, 'E2': 1}
near pair stiffness along, across: (11.0, 2.0) eV/angstrom^2
facing pair stiffness along, across: (0.5, 0.2) eV/angstrom^2
optical level E2, degeneracy 2: 0.01976 eV
optical level E2, degeneracy 2: 0.02088 eV
optical level E1, degeneracy 2: 0.02929 eV
optical level B1, degeneracy 1: 0.03420 eV
optical level B1, degeneracy 1: 0.03662 eV
optical level A1, degeneracy 1: 0.05431 eV
optical level A1, degeneracy 1: 0.08431 eV
optical level B1, degeneracy 1: 0.09364 eV
optical level B1, degeneracy 1: 0.09405 eV
optical level E1, degeneracy 2: 0.09554 eV
optical level E2, degeneracy 2: 0.09771 eV
optical level E2, degeneracy 2: 0.09798 eV
optical level E1, degeneracy 2: 0.09994 eV
optical level A1, degeneracy 1: 0.10033 eV
dipole-strength share of top A1, E1: 0.9985, 0.9993
top A1 without field: 0.10033 eV = 809.2 cm^-1
top E1 without field: 0.09994 eV = 806.1 cm^-1
rough effective charge 2.7 e, dielectric constant 6.6
top A1 with field, q along c: 0.12194 eV; shift 0.02161 eV
top polar mode, q in plane: 0.12163 eV; shift from E1 0.02169 eV
second-neighbour stiffness along, across: (0.5, 0.0) eV/angstrom^2
largest second-neighbour shift: 0.00781 eV
shift on enlarging image set: 0.0e+00 eV
rough Gruneisen parameter 1.2, volume expansion 1.2e-05 1/K
expansion shift of top A1, 300 to 450 K: -0.00022 eV
doping 1e+16 cm^-3, rough mass 0.4 m_e: plasmon 0.00229 eV
\end{verbatim}
